# Random-Dopant Threshold Variance of a Uniformly Doped MOSFET: verification in Python

```python
"""
Random-dopant threshold spread of a MOSFET with a uniformly doped body.

Result under test:  sigma_VT^2 = q^2 N W / (3 C_ox^2 A)
  N  mean acceptor density        W  depletion depth at threshold
  A  gate area                    C_ox  oxide capacitance per area
Threshold: the area-averaged surface potential equals a fixed value psi_T.
A dopant at depth x has the weight 1 - x/W.

Internal units: nm and V. Charge enters as q/eps0 (V nm), and permittivities
are relative.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import solve_banded, solveh_banded, eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import ai_zeros

rng = np.random.default_rng(12345)
q_eps = const.e / const.epsilon_0 * 1e9      # V nm
k_si, k_ox = 11.7, 3.9                       # relative permittivities

# ---------------- example inputs (round, typical values) ----------------
N_cm, ni_cm, T = 1e18, 1e10, 300.0
t_ox, L, Z = 2.0, 100.0, 100.0
gap_eV, T_hot = 1.12, 358.0
N_poly_cm, Nv_cm, mass_ratio = 1e20, 3e19, 0.916

N = N_cm * 1e-21
A = L * Z
vt = const.k * T / const.e
psi_T = 2 * vt * np.log(N_cm / ni_cm)
curv = q_eps * N / k_si                      # potential curvature, V/nm^2
W = np.sqrt(2 * psi_T / curv)
n_mean = N * W * A
step = q_eps * t_ox / (k_ox * A)             # shift by one surface dopant, V
sigma = step * np.sqrt(n_mean / 3)
field = curv * W                             # surface field, V/nm

# ---------------- depth weight from perturbed doping profiles ----------------
x = np.linspace(0, 1.5 * W, 200001)
weights_profile = []
for frac in (0.2, 0.5, 0.8):
    sheet, width = 1e-3 * N * W, 0.2
    bump = np.exp(-0.5 * ((x - frac * W) / width) ** 2)
    bump *= sheet / (width * np.sqrt(2 * np.pi))
    charge = cumulative_trapezoid(N + bump, x, initial=0)
    moment = cumulative_trapezoid(x * (N + bump), x, initial=0)
    edge = np.interp(psi_T * k_si / q_eps, moment, x)
    w = (np.interp(edge, x, charge) - N * W) / sheet
    weights_profile.append(w)
    assert abs(w - (1 - frac)) < 3e-3        # second order in the sheet

# ---------------- random dopants, nonlinear depletion condition ----------------
n_dev = 12000
gaps = rng.exponential(1 / (N * A), size=(n_dev, int(1.6 * n_mean)))
depth = np.cumsum(gaps, axis=1)              # Poisson process in depth
moments = np.cumsum(depth, axis=1)
target = psi_T * k_si * A / q_eps
assert np.all(moments[:, -1] > target)
full = (moments <= target).sum(axis=1)
rows = np.arange(n_dev)
part = (target - moments[rows, full - 1]) / depth[rows, full]
ionized = full + part                        # last dopant partly compensated
in_box = (depth < W).sum(axis=1)
# Same number spread evenly: find each new edge from the fixed potential.
dens = in_box / (A * W)
even_charge = dens * A * np.sqrt(2 * psi_T * k_si / (q_eps * dens))
coef_random = ionized.var() / n_mean
coef_even = even_charge.var() / n_mean
coef_count = in_box.var() / n_mean
rel_err = np.sqrt(2 / n_dev)                 # sampling error of a variance
sigma_mc = step * ionized.std()
assert abs(coef_random * 3 - 1) < 5 * rel_err
assert abs(coef_even * 4 - 1) < 5 * rel_err
assert abs(coef_count - 1) < 5 * rel_err


# ---------------- single-ion shift when potential is held at depth "hold" -------
def ion_factor(xi, hold, t, w_dep):
    """Threshold shift times area / (q/eps0), for an ion at depth xi."""
    if xi < hold:
        return t / k_ox + xi / k_si
    return (t / k_ox + hold / k_si) * (w_dep - xi) / (w_dep - hold)


def surface_mode(k, xi, t, w_dep):
    """Surface response to a unit sheet source of lateral wavenumber k > 0."""
    shape = np.sinh(k * (w_dep - xi)) / np.sinh(k * w_dep)
    return shape / (k * (k_si / np.tanh(k * w_dep) + k_ox / np.tanh(k * t)))


# ---------------- 3D point ion: test of area averaging (1 nm grid) -------------
w3, t3, ny, nz = 24, 2, 16, 10
faces = np.r_[np.full(t3, k_ox), np.full(w3, k_si)]
kap = 0.5 * (faces[:-1] + faces[1:])
nx = len(kap)
Lx = diags([-faces[1:-1], faces[:-1] + faces[1:], -faces[1:-1]], [-1, 0, 1])


def neumann(n):
    d = np.full(n, 2.0)
    d[0] = d[-1] = 1.0
    return diags([-np.ones(n - 1), d, -np.ones(n - 1)], [-1, 0, 1])


def local_ratio(iy, iz, xi):
    """Surface potential above the ion over its area average, by modes."""
    flat = (1 - xi / w3) / (k_si / w3 + k_ox / t3)
    total = 1.0
    for m in range(ny):
        for n in range(nz):
            if m + n > 0:
                k = np.pi * np.hypot(m / ny, n / nz)
                mult = (2 if m else 1) * (2 if n else 1)
                cy2 = np.cos(np.pi * m * (iy + 0.5) / ny) ** 2
                cz2 = np.cos(np.pi * n * (iz + 0.5) / nz) ** 2
                total += mult * cy2 * cz2 * surface_mode(k, xi, t3, w3) / flat
    return total


lateral = kron(neumann(ny), identity(nz)) + kron(identity(ny), neumann(nz))
lu = splu((kron(Lx, identity(ny * nz)) + kron(diags(kap), lateral)).tocsc())
rhs = np.zeros((nx, ny, nz))
rhs[0] = k_ox                                # one volt on the gate
gate_resp = lu.solve(rhs.ravel()).reshape(nx, ny, nz)
local_contrast = []
for xi, hold in ((6, 0), (15, 0), (10, 2), (1, 2)):
    for iy, iz in ((0, 0), (8, 5)):
        rhs = np.zeros((nx, ny, nz))
        rhs[xi + t3 - 1, iy, iz] = -q_eps
        pot = lu.solve(rhs.ravel()).reshape(nx, ny, nz)
        plane = hold + t3 - 1
        shift = -pot[plane].mean() / gate_resp[plane].mean()
        expect = q_eps / (ny * nz) * ion_factor(xi, hold, t3, w3)
        assert abs(shift / expect - 1) < 1e-8
        if xi == 6:
            surf = pot[t3 - 1]
            contrast = surf[iy, iz] / surf.mean()
            local_contrast.append(contrast)
            # 1 nm grid against continuous modes
            assert abs(contrast / local_ratio(iy, iz, xi) - 1) < 0.04
        if xi == 6 and iy == 0:
            k1 = np.pi / ny
            yc = np.arange(ny) + 0.5
            got = 2 * (surf.mean(axis=1) * np.cos(k1 * yc)).mean()
            want = -2 * q_eps / (ny * nz) * np.cos(k1 * 0.5)
            want *= surface_mode(k1, 6, t3, w3)
            assert abs(got / want - 1) < 0.02    # 1 nm grid error
# The local potential depends on lateral position; the average does not.
assert local_contrast[0] - local_contrast[1] > 0.3


# ---------------- source/drain decay along the channel ----------------
def decay_k(t, w_dep):
    f = lambda k: np.tan(k * t) / k_ox + np.tan(k * w_dep) / k_si
    return brentq(f, np.pi / (2 * w_dep) * (1 + 1e-9), np.pi / w_dep)


k_grid = np.sqrt(eigh(Lx.toarray(), np.diag(kap), eigvals_only=True)[0])
assert abs(k_grid / decay_k(t3, w3) - 1) < 0.01
k_sd = decay_k(t_ox, W)
sd_reach = 1 / np.cosh(k_sd * L / 2)

# ---------------- gradual hole tail: Poisson-Boltzmann ----------------
h = 0.1
xg = np.arange(0, 3 * W, h)


def solve_pb(extra):
    """Potential with relative extra doping on the grid; psi(0) = psi_T."""
    psi = psi_T * np.clip(1 - xg / W, 0, None) ** 2
    for _ in range(100):
        holes = np.exp(-psi[1:-1] / vt)
        res = (psi[2:] - 2 * psi[1:-1] + psi[:-2]) / h**2
        res -= curv * (1 + extra[1:-1] - holes)
        ab = np.full((3, len(holes)), 1 / h**2)
        ab[1] = -2 / h**2 - curv * holes / vt
        dpsi = solve_banded((1, 1), ab, -res)
        psi[1:-1] += dpsi
        if np.abs(dpsi).max() < 1e-10:       # above rounding on this grid
            return psi
    raise RuntimeError("Poisson-Boltzmann solution did not converge")


def field_pb(psi):
    energy = psi + vt * np.expm1(-psi / vt)
    return np.sqrt(2 * curv * np.maximum(energy, 0.0))


base = solve_pb(np.zeros_like(xg))
for xi in (5.0, 20.0, 34.0):
    i = int(round(xi / h))
    extra = np.zeros_like(xg)
    extra[i] = 0.5
    pert = solve_pb(extra)
    w = (base[1] - pert[1]) / h / (curv * 0.5 * h)
    assert abs(w - field_pb(base[i]) / field_pb(psi_T)) < 5e-3
w_edge = field_pb(np.interp(W, xg, base)) / field_pb(psi_T)
coef_tail = quad(field_pb, 0, psi_T)[0] / (field_pb(psi_T) ** 2 * W)
sigma_tail = step * np.sqrt(n_mean * coef_tail)

# Electron sheet charge at threshold, relative to the depletion charge.
inv = quad(lambda p: curv * np.exp((p - psi_T) / vt) / field_pb(p),
           0.2 * psi_T, psi_T)[0] / field

# ---------------- quantum displacement and gate depletion ----------------
# Electrons are placed at the mean depth of the lowest subband; higher levels,
# occupied at 300 K, lie deeper. The gate layer is given a sharp edge, although
# its band bending is only about 10 mV, below kT/q. This understates the effect
# of the gate on the spread.
kin = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
E0 = -ai_zeros(1)[0][0] * (kin * field**2) ** (1 / 3)
x_c = 2 * E0 / (3 * field)
hs = 0.02
xs = np.arange(1, 1000) * hs
ev, vec = eigh_tridiagonal(2 * kin / hs**2 + field * xs,
                           np.full(len(xs) - 1, -kin / hs**2),
                           select='i', select_range=(0, 0))
assert abs(ev[0] / E0 - 1) < 1e-3
assert abs((vec[:, 0] ** 2 @ xs) / x_c - 1) < 1e-3


def sigma_held(hold, t):
    f = lambda s: ion_factor(s, hold, t, W) ** 2
    total = quad(f, 0, hold)[0] + quad(f, hold, W)[0]
    return q_eps * np.sqrt(N * total / A)


assert abs(sigma_held(0.0, t_ox) / sigma - 1) < 1e-9
w_poly = N_cm * W / N_poly_cm
t_poly = t_ox + w_poly * k_ox / k_si
sigma_q = sigma_held(x_c, t_ox)
sigma_p = sigma_held(0.0, t_poly)
sigma_qp = sigma_held(x_c, t_poly)

# ---------------- temperature of use ----------------
vt_hot = const.k * T_hot / const.e
ni_hot = ni_cm * (T_hot / T) ** 1.5 * np.exp(gap_eV / 2 * (1 / vt - 1 / vt_hot))
psi_hot = 2 * vt_hot * np.log(N_cm / ni_hot)
W_hot = np.sqrt(2 * psi_hot / curv)
sigma_hot = step * np.sqrt(N * W_hot * A / 3)

# ---------------- current through the uneven surface potential ----------------
nL = nZ = 40


def conductance(psi):
    """Network conductance relative to that of a flat potential.

    Local conductance is taken as exp(psi/vt). The dependence of the electron
    sheet density on the surface field is left out, which understates the
    spread of a threshold read from current.
    """
    g = np.exp(psi / vt)
    gy = 2 * g[:-1] * g[1:] / (g[:-1] + g[1:])
    gz = 2 * g[:, :-1] * g[:, 1:] / (g[:, :-1] + g[:, 1:])
    d = np.zeros_like(g)
    d[:-1] += gy
    d[1:] += gy
    d[:, :-1] += gz
    d[:, 1:] += gz
    d[0] += 2 * g[0]
    d[-1] += 2 * g[-1]
    ab = np.zeros((nZ + 1, nL * nZ))
    ab[0] = d.ravel()
    ab[1].reshape(nL, nZ)[:, :-1] = -gz
    ab[nZ, :(nL - 1) * nZ] = -gy.ravel()
    b = np.zeros((nL, nZ))
    b[0] = 2 * g[0]
    v = solveh_banded(ab, b.ravel(), lower=True).reshape(nL, nZ)
    return (2 * g[0] * (1 - v[0])).sum() * nL / nZ


wave = 0.03 * np.sin(np.arange(40))
series = conductance(np.repeat(wave[:, None], nZ, axis=1))
parallel = conductance(np.repeat(wave[None, :], nL, axis=0))
assert abs(series * np.exp(-wave / vt).mean() - 1) < 1e-9
assert abs(parallel / np.exp(wave / vt).mean() - 1) < 1e-9

ky = np.pi * np.arange(nL) / L
kz = np.pi * np.arange(nZ) / Z
kk = np.hypot(ky[:, None], kz[None, :])
n_bins = 350
mid = (np.arange(n_bins) + 0.5) * W / n_bins
safe = np.where(kk > 0, kk, 1.0)
table = surface_mode(safe[None], mid[:, None, None], t_ox, W)
table[:, 0, 0] = (1 - mid / W) / (k_si / W + k_ox / t_ox)
norm = np.outer(np.r_[1, np.full(nL - 1, 2)], np.r_[1, np.full(nZ - 1, 2)]) / A
table *= q_eps * norm[None]
cos_L = np.cos(np.outer(ky, (np.arange(nL) + 0.5) * L / nL))
cos_Z = np.cos(np.outer(kz, (np.arange(nZ) + 0.5) * Z / nZ))
body = 1 + k_si * t_ox / (k_ox * W)
n_net = 400
vt_mean, vt_cur, rough = np.zeros(n_net), np.zeros(n_net), np.zeros(n_net)
for s in range(n_net):
    n = rng.poisson(n_mean)
    idx = rng.integers(n_bins, size=n)
    cy = np.cos(np.outer(rng.uniform(0, L, n), ky))
    cz = np.cos(np.outer(rng.uniform(0, Z, n), kz))
    coef = -np.einsum('imn,im,in->mn', table[idx], cy, cz)
    coef[0, 0] += n_mean * table[:, 0, 0].mean()
    psi = cos_L.T @ coef @ cos_Z
    vt_mean[s] = -body * psi.mean()
    vt_cur[s] = -body * vt * np.log(conductance(psi))
    rough[s] = psi.var()
assert abs(vt_mean.std() / sigma - 1) < 5 / np.sqrt(2 * n_net)
ratio_cur = vt_cur.std() / vt_mean.std()
boot = []
for _ in range(400):
    pick = rng.integers(n_net, size=n_net)
    boot.append(vt_cur[pick].std() / vt_mean[pick].std())
rms = np.sqrt(rough.mean())

# ---------------- output ----------------
site_cm = 8 / (const.value('lattice parameter of silicon') * 100) ** 3
print(f"acceptor density N = {N_cm:.1e} cm^-3")
print(f"intrinsic density at 300 K (rough) = {ni_cm:.1e} cm^-3")
print(f"relative permittivity Si, oxide = {k_si}, {k_ox}")
print(f"oxide thickness = {t_ox:.1f} nm")
print(f"gate length, width = {L:.0f}, {Z:.0f} nm")
print(f"temperature = {T:.0f} K; kT/q = {vt*1e3:.2f} mV")
print(f"threshold surface potential = {psi_T:.4f} V")
print(f"depletion depth W = {W:.2f} nm")
print(f"oxide capacitance = {k_ox*const.epsilon_0/t_ox*1e11:.3f} uF/cm2")
print(f"mean dopant number N W A = {n_mean:.1f}")
print(f"shift by one surface dopant = {step*1e3:.4f} mV")
print(f"sigma_VT from formula = {sigma*1e3:.2f} mV")
print(f"sigma_VT sqrt(A) = {sigma*np.sqrt(A):.3f} mV um")
print("weights at x/W = 0.2, 0.5, 0.8: "
      + ", ".join(f"{w:.4f}" for w in weights_profile))
print(f"random devices solved = {n_dev}")
print(f"sigma_VT from random devices = {sigma_mc*1e3:.2f} mV")
print(f"variance factor, random depth = {coef_random:.4f}")
print(f"variance factor, evenly spread = {coef_even:.4f}")
print(f"variance factor, all at interface = {coef_count:.4f}")
print(f"relative sampling error of these = {rel_err*100:.1f} %")
print(f"3D test box: {ny} x {nz} nm, W = {w3} nm, oxide {t3} nm, ion 6 nm deep")
print("3D test: potential above ion / average, corner and centre = "
      + ", ".join(f"{c:.2f}" for c in local_contrast))
print(f"hole tail: weight at x = W is {w_edge:.3f}")
print(f"hole tail: variance factor = {coef_tail:.4f}")
print(f"hole tail: sigma_VT = {sigma_tail*1e3:.2f} mV")
print(f"inversion / depletion charge = {inv*100:.2f} %")
print(f"surface field in Si = {field*10:.3f} MV/cm")
print(f"oxide field = {field*k_si/k_ox*10:.2f} MV/cm")
print(f"electron mass normal to surface = {mass_ratio} m_e")
print(f"lowest subband energy = {E0*1e3:.0f} meV")
print(f"mean electron depth, lowest subband = {x_c:.2f} nm")
print(f"sigma_VT, electrons at lowest-subband depth = {sigma_q*1e3:.2f} mV")
print(f"polysilicon doping (rough) = {N_poly_cm:.1e} cm^-3")
print(f"polysilicon depletion depth, sharp edge = {w_poly:.3f} nm")
print(f"sigma_VT, sharp-edge gate depletion (low) = {sigma_p*1e3:.2f} mV")
print(f"sigma_VT, both together (low) = {sigma_qp*1e3:.2f} mV")
print(f"hot device: T = {T_hot:.0f} K, gap taken = {gap_eV} eV")
print(f"hot device: n_i = {ni_hot:.2e} cm^-3, psi_T = {psi_hot:.4f} V")
print(f"hot device: W = {W_hot:.2f} nm, sigma_VT = {sigma_hot*1e3:.2f} mV")
print(f"source/drain decay length = {1/k_sd:.2f} nm")
print(f"source/drain influence at mid-channel = {sd_reach*100:.1f} %")
print(f"N / valence-band density (rough {Nv_cm:.0e} cm^-3) = {N_cm/Nv_cm:.3f}")
print(f"fraction of lattice sites doped = {N_cm/site_cm:.1e}")
print(f"network: devices = {n_net}, cell = {L/nL:.1f} nm")
print(f"network: rms surface potential = {rms*1e3:.1f} mV = {rms/vt:.2f} kT/q")
print(f"network: sigma_VT from mean potential = {vt_mean.std()*1e3:.2f} mV")
print(f"network: sigma_VT from exp(q psi/kT) conductance = {vt_cur.std()*1e3:.2f} mV")
print(f"network: ratio = {ratio_cur:.3f} +- {np.std(boot):.3f}")
print(f"network: mean shift of current VT = {vt_cur.mean()*1e3:.1f} mV")
print("no test failed")
```

Printed output:

```
acceptor density N = 1.0e+18 cm^-3
intrinsic density at 300 K (rough) = 1.0e+10 cm^-3
relative permittivity Si, oxide = 11.7, 3.9
oxide thickness = 2.0 nm
gate length, width = 100, 100 nm
temperature = 300 K; kT/q = 25.85 mV
threshold surface potential = 0.9524 V
depletion depth W = 35.09 nm
oxide capacitance = 1.727 uF/cm2
mean dopant number N W A = 350.9
shift by one surface dopant = 0.9280 mV
sigma_VT from formula = 10.04 mV
sigma_VT sqrt(A) = 1.004 mV um
weights at x/W = 0.2, 0.5, 0.8: 0.8000, 0.4999, 0.1997
random devices solved = 12000
sigma_VT from random devices = 10.03 mV
variance factor, random depth = 0.3330
variance factor, evenly spread = 0.2511
variance factor, all at interface = 1.0025
relative sampling error of these = 1.3 %
3D test box: 16 x 10 nm, W = 24 nm, oxide 2 nm, ion 6 nm deep
3D test: potential above ion / average, corner and centre = 2.11, 1.14
hole tail: weight at x = W is 0.058
hole tail: variance factor = 0.3300
hole tail: sigma_VT = 9.99 mV
inversion / depletion charge = 1.40 %
surface field in Si = 0.543 MV/cm
oxide field = 1.63 MV/cm
electron mass normal to surface = 0.916 m_e
lowest subband energy = 116 meV
mean electron depth, lowest subband = 1.43 nm
sigma_VT, electrons at lowest-subband depth = 12.79 mV
polysilicon doping (rough) = 1.0e+20 cm^-3
polysilicon depletion depth, sharp edge = 0.351 nm
sigma_VT, sharp-edge gate depletion (low) = 10.62 mV
sigma_VT, both together (low) = 13.40 mV
hot device: T = 358 K, gap taken = 1.12 eV
hot device: n_i = 4.36e+11 cm^-3, psi_T = 0.9037 V
hot device: W = 34.18 nm, sigma_VT = 9.91 mV
source/drain decay length = 12.97 nm
source/drain influence at mid-channel = 4.2 %
N / valence-band density (rough 3e+19 cm^-3) = 0.033
fraction of lattice sites doped = 2.0e-05
network: devices = 400, cell = 2.5 nm
network: rms surface potential = 30.2 mV = 1.17 kT/q
network: sigma_VT from mean potential = 10.09 mV
network: sigma_VT from exp(q psi/kT) conductance = 10.22 mV
network: ratio = 1.013 +- 0.016
network: mean shift of current VT = -1.9 mV
no test failed
```
